# Entropy of a High-Temperature Hafnia Phase Without Site Disorder

Bulk hafnia, HfO$_2$, is monoclinic at room temperature and becomes tetragonal at very roughly 2000 K. The tetragonal phase has the higher static energy, so something other than energy must favour it when the crystal is hot. That something is entropy, and a natural picture of entropy is disorder: atoms distributed at random over several equivalent sites. Yet an ideal tetragonal crystal assigns one site to each atom. Must some hidden site disorder be present?

The need for entropy is real. For a crystal in equilibrium, the Helmholtz free energy obeys $dF=-S\,dT-p\,dV$. At ordinary pressure the term $p\,dV$ is negligible here: at 1 atm, a 3 % volume change of a formula unit costs about $7\times10^{-4}$ meV. For the difference $\Delta$, high-temperature phase minus low-temperature phase, this leaves

$$\frac{d\,\Delta F}{dT}=-\Delta S .$$

On heating, $\Delta F$ passes from positive to negative, so it has a negative slope at an ordinary crossing, and $\Delta S>0$ there. Nothing in this argument says which kind of entropy is meant.

## A counter-example: two ordered phases

Take two phases in which every atom vibrates about a single site. Energies and entropies are counted per formula unit, which has three atoms and therefore nine vibrational modes. The static energy difference, without zero-point energy, is $\Delta E=170$ meV. Eight of the nine modes have the same frequencies in both phases. The ninth has angular frequency $\omega$ in the low-temperature phase and $\omega'=\omega/e$ in the other, where $e=2.718\ldots$ These frequencies do not depend on temperature.

Let $k$ be the Boltzmann constant, and let the ninth mode be a coordinate $x$ with mass $m$ and momentum $p$. Its energy is $p^2/2m+m\omega^2x^2/2$. In the classical regime, $\hbar\omega\ll kT$, the Boltzmann distribution is a product of two Gaussians,

$$\rho(x,p)=\frac{1}{2\pi\sigma_x\sigma_p}\exp\!\left(-\frac{x^2}{2\sigma_x^2}-\frac{p^2}{2\sigma_p^2}\right),$$

$$\sigma_x=\frac1\omega\sqrt{\frac{kT}{m}},\qquad \sigma_p=\sqrt{mkT}.$$

The Gibbs entropy counts phase space in cells of area $2\pi\hbar$:

$$S=-k\int\rho\,\ln(2\pi\hbar\rho)\,dx\,dp .$$

Inserting $\rho$ gives

$$-\ln(2\pi\hbar\rho)=\ln\frac{\sigma_x\sigma_p}{\hbar}+\frac{x^2}{2\sigma_x^2}+\frac{p^2}{2\sigma_p^2}.$$

Each of the last two terms has the mean value $1/2$, because $\langle x^2\rangle=\sigma_x^2$ and $\langle p^2\rangle=\sigma_p^2$. With $\sigma_x\sigma_p=kT/\omega$,

$$S=k\left[1+\ln\frac{kT}{\hbar\omega}\right].$$

Subtracting the entropies at the same temperature and mass,

$$\Delta S=k\ln\frac{\omega}{\omega'}=k\ln e=k .$$

The gain is one Boltzmann constant, or 8.314 J/(mol K) for a mole of formula units, and no atom has acquired a second site. The momentum spread $\sigma_p$ does not contain the frequency. The whole gain comes from the position spread, which grows by the factor $e$. For a mass of 16 atomic mass units, a quantum of 45 meV and $T=1973$ K, the spread grows from 0.0148 nm to 0.0403 nm. The atom explores a larger region around the same site.

The gain costs no vibrational energy. The mean potential energy is $m\omega^2\sigma_x^2/2=kT/2$ whatever the frequency, and the mean kinetic energy is also $kT/2$. The energy difference between the phases is therefore still $\Delta E$, and

$$\Delta F=\Delta E-kT .$$

The phases exchange stability at

$$T_0=\frac{\Delta E}{k}=\frac{170\ \text{meV}}{0.086173\ \text{meV/K}}\approx1973\ \text{K}.$$

Two perfectly ordered phases thus have a transition driven by entropy. This is enough to refute the claim that site disorder is necessary.

## What site disorder would contribute

Suppose instead that an atom has two equivalent wells, so far apart or separated by so high a barrier that their distributions do not overlap. If $\rho_1$ is the normalized distribution in one well, the total distribution equals $\rho_1/2$ in each. Since $-\ln(\rho_1/2)=-\ln\rho_1+\ln2$, the entropy is

$$S=S_{\text{one well}}+k\ln2 .$$

Two-site disorder adds $0.693\,k$, the same as halving one classical frequency. Lowering a frequency by $e$ adds more than that.

A smooth quartic double well with a barrier of $200\,kT$ has $0.695\,k$ more entropy than one harmonic well with the curvature of its minima. The overlap of the wells is negligible at this barrier, so the equation above identifies the excess of $0.002\,k$: it is the entropy of one real, slightly anharmonic well minus that of its harmonic approximation.

If the barrier is comparable with $kT$, the distributions overlap and the sum of a site term and a vibrational term loses its meaning. The total entropy remains well defined.

## The general classical statement

A crystal has many coupled modes. It is taken with periodic boundary conditions, so that it has no free rotations. Let $\Phi$ be the matrix of force constants and $M$ the mass matrix of the kinetic energy, both written in $n$ vibrational coordinates from which uniform translation has been removed, for example positions relative to one atom. The same choice is made in both phases, so $M$ is the same in both. Both phases are assumed harmonically stable, so every eigenvalue of $\Phi$ is positive.

**Statement.** At fixed temperature and masses, the classical vibrational entropies of two such phases differ by

$$\Delta S=k\sum_{i=1}^{n}\ln\frac{\omega_i}{\omega_i'}=\frac{k}{2}\ln\frac{\det\Phi}{\det\Phi'} .$$

**Proof.** The transformation to normal coordinates and their momenta preserves phase-space volume and turns the energy into a sum of independent oscillators. Their entropies add:

$$S=k\sum_i\left[1+\ln\frac{kT}{\hbar\omega_i}\right].$$

In the difference, the terms containing $1$, $kT$ and $\hbar$ cancel because both phases have $n$ modes. This gives the first form. The squared frequencies are the eigenvalues of $M^{-1}\Phi$, so their product is

$$\prod_i\omega_i^2=\frac{\det\Phi}{\det M}.$$

Taking half the logarithm and subtracting the two phases removes $\det M$, which gives the second form. $\square$

The sum does not depend on which old mode is paired with which new one, since only the products of the frequencies enter. This matters for polymorphs, whose vibrational patterns need not correspond.

As a numerical test, take a ring of 12 cells with alternating masses 1 and 3. The spring inside each cell changes from 1.0 to 0.3, the spring between cells from 0.7 to 0.6, and the springs tying the two atoms to their sites from 0.2 and 0.1 to 0.05 and 0.15, all in model units. One spring becomes stiffer, the others softer. The entropy gain computed from the spread of the positions is $7.33\,k$ for the ring, and it agrees with the sum over logarithms of frequencies.

The statement also shows what "one frequency" must mean. A crystal of $N$ cells has $N$ modes in each branch. In an acoustic branch of a free crystal, one of them is a uniform translation rather than a vibration, which makes no difference per cell when $N$ is large. Lowering a whole branch by $e$ gives $Nk$, or one $k$ per cell. Lowering a single mode of the crystal gives one $k$ in total. In the 12-cell ring that is $1/12=0.083\,k$ per cell, and in a macroscopic crystal it is negligible. To compete with an energy difference per formula unit, the number of softened modes must be proportional to the number of formula units. With a factor $e$, one mode per formula unit gives one $k$ per formula unit.

The softening need not be concentrated in one branch. If all nine modes fall by the factor $e^{1/9}$, the sum is $9\times\frac19=1$, and the gain is again one $k$. Each frequency is then lowered by $1-e^{-1/9}=10.5$ %, and each position spread grows by only a factor 1.12. A modest general softening does the work of one drastic change.

## Quantum limit: for a harmonic mode, one Boltzmann constant is an upper bound

At lower temperatures the levels of the oscillator matter. With $x=\hbar\omega/kT$ from here on, the partition function is a geometric series,

$$Z=\sum_{j=0}^{\infty}e^{-(j+1/2)x}=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)},$$

so $F=-kT\ln Z=kT\ln[2\sinh(x/2)]$. Because $dx/dT=-x/T$, the entropy $S=-\partial F/\partial T$ is

$$S=k\left[\frac x2\coth\frac x2-\ln\!\left(2\sinh\frac x2\right)\right].$$

Differentiating with respect to $x$, the two terms $\frac12\coth(x/2)$ cancel, leaving

$$\frac{dS}{dx}=-\frac{k\,x}{4\sinh^2(x/2)} .$$

The entropy depends on $\omega$ and $T$ through $x$ alone, so the heat capacity is

$$C=T\frac{\partial S}{\partial T}=-x\frac{dS}{dx}=k\,\frac{(x/2)^2}{\sinh^2(x/2)} .$$

The same combination is $-\partial S/\partial\ln\omega$ at fixed temperature. Hence, when a frequency is lowered,

$$\Delta S=\int_{\ln\omega'}^{\ln\omega}C\,d\ln\omega .$$

For $y>0$, $\sinh y>y$, so $0<C<k$. It follows that $0<\Delta S<k\ln(\omega/\omega')$. For a factor $e$, the gain is less than one $k$ at every finite temperature and approaches it when the mode becomes classical.

The leading deficit follows from $\sinh^2 y\approx y^2(1+y^2/3)$ with $y=x/2$, which gives $C/k\approx1-x^2/12$. Integrating $x^2/12$ over $\ln x$ gives $x^2/24$, taken between $x/e$ and $x$:

$$\frac{\Delta S}{k}\approx1-\frac{1-e^{-2}}{24}\,x^2=1-0.036\,x^2 .$$

For the 45 meV mode at 300 K, $kT=25.9$ meV and $x=1.74$, so the estimate is 0.89; the full formula gives 0.90. At 30 K both the original and the softened mode are nearly frozen, and the gain is only $0.012\,k$.

## The hafnia-like example in numbers

The nine quanta of the low-temperature phase are taken as 15, 20, 25, 35, 45, 50, 60, 70 and 80 meV. These are rough values in the range of hafnia vibrations, not a computed spectrum, and dispersion within each branch is ignored. In the one-mode route, 45 meV falls to 16.55 meV. In the shared route, all nine quanta fall by 10.5 %.

The first quantum correction to the crossing follows from $\ln[2\sinh(x/2)]\approx\ln x+x^2/24$. Summing over modes, with a total classical gain of one $k$,

$$\Delta F\approx\Delta E-kT-\frac{A}{kT},$$

$$A=\frac1{24}\sum_i\left[(\hbar\omega_i)^2-(\hbar\omega_i')^2\right].$$

Setting $\Delta F=0$ and replacing $kT$ by $\Delta E$ in the small term gives $kT\approx\Delta E-A/\Delta E$. For the one-mode route,

$$A=\frac{45^2-16.55^2}{24}\ \text{meV}^2\approx73\ \text{meV}^2 .$$

The shift is $-73/170=-0.43$ meV, or $-5$ K. The shared route has $A\approx182$ meV$^2$ and a shift of $-12$ K. The full quantum free energies cross at 1968 K and 1960 K, in agreement.

The crossing moves down although the quantum entropy gain is smaller than the classical one. The reason is that softening now also lowers the vibrational energy. Since $x\coth(x/2)/2\approx1+x^2/12$, the energy difference changes by $-2A/kT$, while the lost entropy raises $\Delta F$ by $A/kT$. The sum is $-A/kT$.

At lower temperatures the free-energy difference is as follows.

| $T$ | $\Delta F$, one-mode | $\Delta F$, shared |
|---|---|---|
| 300 K | 141 meV | 138 meV |
| 800 K | 100 meV | 98 meV |

At 800 K the classical estimate is $170-0.086173\times800=101$ meV. Vibrations have paid about 70 meV of the 170 meV, and about 100 meV remains. The zero-point energy alone contributes $-14$ meV in the one-mode route and $-21$ meV in the shared route. It is already contained in the quantum results, so an energy difference that includes zero-point motion must not be used for $\Delta E$ here.

## Where the harmonic picture strains

A soft spread of 0.04 nm is about a fifth of a typical spacing between neighbouring atoms, roughly 0.2 nm, so the harmonic form is doubtful there. To size the consequence, add the same quartic energy to the coordinate in both phases, chosen so that it equals the harmonic energy of the soft mode at a displacement of 0.10 nm. The quartic term confines the widely spread soft coordinate more than the stiff one. At 1973 K the classical gain drops from $1$ to $0.79\,k$, and the classical crossing rises to about 2300 K, some 17 % above $T_0$. The size of this effect depends on the chosen 0.10 nm, and its sign on the sign of the quartic term: anharmonicity that widens the well raises the gain and can take it above one $k$. The corresponding effect for the shared route has not been calculated; it would depend on the quartic energy of all nine modes.

Unequal thermal expansion acts through the frequencies. Let the volume expansion coefficient of the high-temperature phase be larger by a rough $5\times10^{-6}$ K$^{-1}$. Between 300 K and $T_0$ this adds 0.84 % to its volume. With the same Grüneisen parameter of 1.5 in both phases, meaning $\omega\propto V^{-1.5}$, nine modes gain about $9\times1.5\times0.0083=0.11\,k$. The opposite difference in expansion would reverse the sign. If the larger expansion came from a larger Grüneisen parameter, the gain would be larger. The accompanying rise in static energy is not included; it offsets part of this gain in the free energy.

Real site disorder can coexist with softening. If 1 % of the oxygen sites are vacant at random, the two oxygen sites per formula unit have a mixing entropy of

$$-2k\,[0.01\ln0.01+0.99\ln0.99]=0.11\,k .$$

This cancels between the phases if both contain the same concentration of vacancies, distributed equally freely. Electronic entropy is negligible in this model: for a 5 eV gap and free-electron masses it is about $2\times10^{-7}\,k$ at the crossing.

The harmonic formula fails altogether if a phase has a negative force-constant eigenvalue, for then its Gaussian distribution does not exist. Such a phase may still be stabilized by large anharmonic motion, and the boundary between vibration and site disorder may then be blurred.

## Relation to real hafnia and capacitor films

The model crosses near the rough transition temperature of bulk hafnia because a gain of one $k$ was put in together with $\Delta E=170$ meV; this is not a prediction. What it shows is the amount of softening that would suffice for this $\Delta E$: about a tenth in every frequency. The transition temperature fixes only the ratio $\Delta E/\Delta S$. In the model the latent heat equals $\Delta E$, about 16 kJ/mol, whereas calorimetric values for the real transition are roughly half of that. Halving both $\Delta E$ and $\Delta S$ keeps the classical crossing in place and needs a softening of only $1-e^{-1/18}\approx5$ %. An error of 10 meV in $\Delta E$ moves the crossing by 116 K, far more than the quantum correction does. Memory capacitors use films a few nanometres thick, annealed at a temperature for which 800 K is a typical rough value. Such films break the assumption of a bulk, unstrained and pure crystal. If the frequencies stay as in the model and no other entropy is added, surfaces, strain or doping would have to lower $\Delta E$ by about 100 meV per formula unit (about 50 meV for the halved inputs) to bring the crossing down to 800 K; otherwise the high-temperature phase could persist there only for kinetic reasons. The polar orthorhombic phase responsible for ferroelectricity is a further competitor and is not included.

The frequencies therefore settle one question and leave another open. They show that an ordered phase can have enough entropy to win at high temperature. They do not show that a particular high-temperature phase is ordered; that requires knowledge of where its atoms are. The values used here are collected in the numerical output below.

## Numbers as computed

```
Boltzmann constant: 0.086173 meV/K
one kB per f.u.: 8.314 J/(mol K)
classical gain, frequency / e: 1.000000 kB
mean potential energy, stiff and soft: 0.5000, 0.5000 kT
small-x coefficient (1-e^-2)/24: 0.03603
two-site gain, double well, barrier 200 kT: 0.6950 kB
ln 2: 0.6931
ring of 12 cells, changed springs, total gain: 7.3325 kB
ring, whole branch / e: 1.0000 kB per cell
ring, one mode / e: 0.0833 kB per cell
static energy difference dE (rough): 170 meV per f.u.
mode quanta (rough): 15 20 25 35 45 50 60 70 80 meV
one-mode route: 45 -> 16.55 meV
shared route, lowering of each mode: 10.52 %
classical crossing dE/kB: 1972.8 K
quantum crossing, one-mode route: 1967.8 K
quantum crossing, shared route: 1960.3 K
gain at 1973 K, one mode halved: 0.6910 kB
gain at 30 K, one-mode; shared: 0.0123; 0.0191 kB
gain at 300 K, one-mode; shared: 0.8995; 0.7875 kB
gain at 800 K, one-mode; shared: 0.9848; 0.9632 kB
gain at 1973 K, one-mode; shared: 0.9975; 0.9937 kB
free-energy difference at 300 K, one-mode; shared: 141.4; 137.7 meV
free-energy difference at 800 K, one-mode; shared: 100.0; 98.5 meV
zero-point change, one-mode; shared: -14.2; -21.0 meV
thermal spread at 1973 K, mass 16 u, stiff; soft: 0.0148; 0.0403 nm
spread growth of each mode, shared route: factor 1.1175
quartic equals soft harmonic energy at: 0.10 nm (chosen)
one-mode gain with quartic term: 0.787 kB
one-mode classical crossing with quartic term: 2303 K
Grueneisen parameter (rough): 1.5
difference of volume expansion (rough): 5.0e-06 1/K
extra relative volume at crossing: 0.84 %
extra entropy from unequal expansion: 0.112 kB per f.u.
mixing entropy, 1 % oxygen vacancies: 0.112 kB per f.u.
gap; volume per f.u. (rough): 5.0 eV; 0.035 nm^3
electronic entropy at crossing: 2.1e-07 kB per f.u.
pressure work, 1 atm, 3 % volume change: 6.6e-04 meV per f.u.
crossing shift for 10 meV error of dE: 116 K
```
